# Channel-dependent nuclear cusps of semilocal potentials and the Jastrow factor: a program that tests the result

```python
"""Cusps of semilocal potentials with residual nuclear singularities.

Result under test (Hartree atomic units):
    V_l(r) = -Z_l/r + bounded  implies  f_l'(0)/f_l(0) = -Z_l/(l+1),
where the radial function is R_l(r) = r**l f_l(r).
A Jastrow slope -a common to all channels leaves [(l+1)a-Z_l]/r in channel l.
It can satisfy several channels only if their Z_l/(l+1) are equal.

Symbols: Z_l residual charge, l angular momentum, a Jastrow cusp parameter,
TAIL common long-range charge, GAMMA range parameter of the potential.
The one-electron local energy is [(-Laplacian_1/2 + V_1) Psi]/Psi.
"""
import numpy as np
import sympy as sp
from scipy.linalg import eigh
from scipy.special import eval_genlaguerre, gammaln, roots_laguerre

TAIL = 4.0
GAMMA = 2.0
CHARGES = (1.0, 3.0, 6.0)
BASIS_SIZE = 40
BASIS_DECAY = 3.0
SCALE = 2.0 * BASIS_DECAY
X, WEIGHTS = roots_laguerre(90)
RADII = X / SCALE


def potential(r, charge):
    return -TAIL / r - (charge - TAIL) * np.exp(-GAMMA * r) / r


def radial_basis(l):
    """Laguerre functions; their slopes at zero are not constrained."""
    alpha = 2.0 * l + 2.0
    k = np.arange(BASIS_SIZE)[:, None]
    norm = np.exp(0.5 * (gammaln(k + alpha + 1) - gammaln(k + 1)))

    def polynomial_and_derivative(x):
        value = eval_genlaguerre(k, alpha, x) / norm
        lower = eval_genlaguerre(np.maximum(k - 1, 0), alpha + 1, x)
        return value, np.where(k > 0, -lower, 0.0) / norm

    value, derivative = polynomial_and_derivative(X[None, :])
    function = X**l * value
    gradient = X**l * ((l / X - 0.5) * value + derivative)
    at_zero, d_at_zero = polynomial_and_derivative(np.array([[0.0]]))
    slope_zero = SCALE * (d_at_zero - 0.5 * at_zero)
    return function, gradient, at_zero[:, 0], slope_zero[:, 0]


def solve_channels(channels, charges, field=0.0, field_decay=1.0):
    """Lowest state for channels coupled by field*z*exp(-field_decay*r)."""
    bases = [radial_basis(l) for l in channels]
    size = BASIS_SIZE * len(channels)
    hamiltonian = np.zeros((size, size))
    overlap = np.zeros((size, size))
    blocks = [slice(i * BASIS_SIZE, (i + 1) * BASIS_SIZE)
              for i in range(len(channels))]
    for i, l in enumerate(channels):
        function, gradient = bases[i][:2]
        block = blocks[i]
        overlap[block, block] = (function * WEIGHTS * X**2) @ function.T
        kinetic = (gradient * WEIGHTS * X**2) @ gradient.T
        kinetic += l * (l + 1) * (function * WEIGHTS) @ function.T
        local = potential(RADII, charges[i])
        hamiltonian[block, block] = 0.5 * SCALE**2 * kinetic
        hamiltonian[block, block] += (
            function * WEIGHTS * X**2 * local) @ function.T
        if i + 1 < len(channels) and field != 0.0:
            angular = (l + 1) / np.sqrt((2 * l + 1) * (2 * l + 3))
            radial = field * RADII * np.exp(-field_decay * RADII)
            cross = angular * (
                function * WEIGHTS * X**2 * radial) @ bases[i + 1][0].T
            hamiltonian[block, blocks[i + 1]] = cross
            hamiltonian[blocks[i + 1], block] = cross.T
    energies, vectors = eigh(hamiltonian, overlap)
    lowest = vectors[:, 0]
    slopes, populations = [], []
    for basis, block in zip(bases, blocks):
        coefficients = lowest[block]
        slopes.append((coefficients @ basis[3]) / (coefficients @ basis[2]))
        populations.append(coefficients @ overlap[block, block] @ coefficients)
    return energies[0], np.array(slopes), np.array(populations)


print("Model: tail charge = %.1f e, gamma = %.1f bohr^-1" % (TAIL, GAMMA))
print("Residual charges s,p,d = %.1f, %.1f, %.1f e" % CHARGES)
print("Radial basis functions per channel = %d" % BASIS_SIZE)
print("Uncoupled channels: lowest energy and reduced radial slope")
for l, charge in [(0, 1.0), (1, 3.0), (2, 6.0),
                  (1, 0.0), (1, 1.0), (1, 2.0)]:
    energy, slopes, _ = solve_channels([l], [charge])
    expected = -charge / (l + 1)
    assert abs(slopes[0] - expected) < 1e-5
    print("l=%d, Z_l=%.1f e: E=%.6f hartree, slope=%.6f bohr^-1"
          % (l, charge, energy, slopes[0]))

# A regular field mixes the channels but must not alter their cusps.
FIELD = 1.0
FIELD_DECAY = 1.0
energy, slopes, populations = solve_channels(
    [0, 1, 2], CHARGES, FIELD, FIELD_DECAY)
for l in range(3):
    assert populations[l] > 1e-6
    assert abs(slopes[l] + CHARGES[l] / (l + 1)) < 1e-4
print("Coupling F*z*exp(-mu*r): F=%.1f hartree/bohr, mu=%.1f bohr^-1"
      % (FIELD, FIELD_DECAY))
print("Coupled lowest energy = %.6f hartree" % energy)
for l in range(3):
    print("Coupled l=%d: population=%.6f, slope=%.5f bohr^-1"
          % (l, populations[l], slopes[l]))

# The differential operator determines the residual in a pure channel.
r_symbol, a_symbol, z_symbol = sp.symbols("r a Z", positive=True)
for l in range(4):
    trial = r_symbol**l * sp.exp(-a_symbol * r_symbol)
    action = -(sp.diff(trial, r_symbol, 2)
               + 2 * sp.diff(trial, r_symbol) / r_symbol
               - l * (l + 1) * trial / r_symbol**2) / 2
    action -= z_symbol * trial / r_symbol
    residue = sp.simplify(r_symbol * action / trial).subs(r_symbol, 0)
    assert sp.simplify(residue - ((l + 1) * a_symbol - z_symbol)) == 0

# Product quadrature on the unit sphere for the angular projectors.
cosines, cosine_weights = np.polynomial.legendre.leggauss(12)
angles = 2 * np.pi * np.arange(24) / 24
cos_grid, phi_grid = np.meshgrid(cosines, angles, indexing="ij")
sin_grid = np.sqrt(1 - cos_grid**2)
SPHERE = np.stack([sin_grid * np.cos(phi_grid),
                   sin_grid * np.sin(phi_grid), cos_grid], axis=-1)
SPHERE = SPHERE.reshape(-1, 3)
SPHERE_WEIGHTS = np.repeat(cosine_weights * 2 * np.pi / 24, 24)


def make_trial(second, jastrow_a, s_cusp=0.0, p_cusp=0.0):
    """Triplet sp determinant with nuclear and electron-pair Jastrows."""
    second_radius = np.linalg.norm(second)
    s_second = np.exp(-second_radius**2 - s_cusp * second_radius)
    p_second = second[2] * np.exp(
        -second_radius**2 - p_cusp * second_radius)

    def trial(first):
        radius = np.linalg.norm(first, axis=-1)
        distance = np.linalg.norm(first - second, axis=-1)
        s_first = np.exp(-radius**2 - s_cusp * radius)
        p_first = first[..., 2] * np.exp(-radius**2 - p_cusp * radius)
        exponent = -jastrow_a * radius / (1 + radius)
        exponent -= jastrow_a * second_radius / (1 + second_radius)
        exponent += 0.25 * distance / (1 + distance)
        return np.exp(exponent) * (s_first * p_second - p_first * s_second)

    return trial, s_second, p_second


def local_energy(trial, direction, radius, charges):
    """Finite-difference kinetic term plus quadrature-projected potential."""
    point = radius * direction
    step = 0.02 * radius
    center = trial(point)
    laplacian = 0.0
    for axis in np.eye(3):
        laplacian += (-trial(point + 2 * step * axis)
                      + 16 * trial(point + step * axis) - 30 * center
                      + 16 * trial(point - step * axis)
                      - trial(point - 2 * step * axis)) / (12 * step**2)
    values = trial(radius * SPHERE)
    cosine = SPHERE @ direction
    s_part = np.sum(SPHERE_WEIGHTS * values) / (4 * np.pi)
    p_part = 3 * np.sum(SPHERE_WEIGHTS * cosine * values) / (4 * np.pi)
    v_s, v_p, v_d = [potential(radius, charge) for charge in charges]
    action = -0.5 * laplacian + v_d * center
    action += (v_s - v_d) * s_part + (v_p - v_d) * p_part
    return action / center


PROBE = 5e-4
OFF_AXIS = np.array([0.6, 0.0, 0.8])
Z_AXIS = np.array([0.0, 0.0, 1.0])
GENERIC = np.array([0.6, 0.0, 0.5])
NODAL = np.array([0.8, 0.0, 0.0])


def singular_coefficient(trial, charges):
    near = local_energy(trial, OFF_AXIS, PROBE, charges)
    far = local_energy(trial, OFF_AXIS, 2 * PROBE, charges)
    return 2 * PROBE * (near - far)


def direction_jump(trial, charges):
    """Difference between +z and -z, extrapolated to zero radius."""
    jumps = [local_energy(trial, Z_AXIS, radius, charges)
             - local_energy(trial, -Z_AXIS, radius, charges)
             for radius in (PROBE, 2 * PROBE)]
    return 2 * jumps[0] - jumps[1]


def pair_gradient(second):
    distance = np.linalg.norm(second)
    return -0.25 * second[2] / (distance * (1 + distance)**2)


print("Triplet: second electron generic = (%.1f, %.1f, %.1f) bohr"
      % tuple(GENERIC))
print("Triplet: second electron at node = (%.1f, %.1f, %.1f) bohr"
      % tuple(NODAL))
print("Smallest probe radius = %.4f bohr" % PROBE)
print("Coefficient C in local energy C/r + finite")
for jastrow_a in (CHARGES[0], CHARGES[1] / 2):
    generic_trial = make_trial(GENERIC, jastrow_a)[0]
    nodal_trial = make_trial(NODAL, jastrow_a)[0]
    generic_c = singular_coefficient(generic_trial, CHARGES)
    nodal_c = singular_coefficient(nodal_trial, CHARGES)
    assert abs(generic_c - (jastrow_a - CHARGES[0])) < 1e-3
    assert abs(nodal_c - (2 * jastrow_a - CHARGES[1])) < 1e-3
    print("a=%.1f bohr^-1: generic C=%.4f, nodal C=%.4f hartree*bohr"
          % (jastrow_a, generic_c, nodal_c))

nodal_trial = make_trial(NODAL, CHARGES[0])[0]
for radius in (0.01, 0.001):
    value = local_energy(nodal_trial, OFF_AXIS, radius, CHARGES)
    print("Node, a=%.1f bohr^-1, r=%.3f bohr: local energy=%.3f hartree"
          % (CHARGES[0], radius, value))

print("Directional jump (+z minus -z) with a=%.1f bohr^-1" % CHARGES[0])
measured_jumps = []
for height in (0.5, 0.1):
    second = np.array([0.6, 0.0, height])
    trial, s_second, p_second = make_trial(second, CHARGES[0])
    ratio = -s_second / p_second + pair_gradient(second)
    expected = 2 * ratio * (2 * CHARGES[0] - CHARGES[1])
    jump = direction_jump(trial, CHARGES)
    assert abs(jump / expected - 1) < 1e-3
    measured_jumps.append(jump)
    print("z_2=%.1f bohr: measured=%.4f, predicted=%.4f hartree"
          % (height, jump, expected))
assert abs(measured_jumps[1]) > 3 * abs(measured_jumps[0])

# Unequal residual charges can still share one Jastrow slope.
compatible = (1.0, 2.0, 3.0)
compatible_generic = make_trial(GENERIC, 1.0)[0]
compatible_nodal = make_trial(NODAL, 1.0)[0]
generic_c = singular_coefficient(compatible_generic, compatible)
nodal_c = singular_coefficient(compatible_nodal, compatible)
jump = direction_jump(compatible_generic, compatible)
assert max(abs(generic_c), abs(nodal_c)) < 1e-3
assert abs(jump) < 1e-2
print("Compatible residual charges s,p,d = %.1f, %.1f, %.1f e" % compatible)
print("Compatible, a=1.0 bohr^-1: |C| generic=%.4f, node=%.4f hartree*bohr"
      % (abs(generic_c), abs(nodal_c)))
print("Compatible: |jump|=%.3f hartree" % abs(jump))

# Orbital cusps remove the channel cusp mismatch but not the pair-Jastrow jump.
# The nodal 1/r term also vanishes here because the pair-Jastrow gradient is
# perpendicular to the orbital gradient; at a general node a 1/r term remains.
orbital_cusps = (CHARGES[0], CHARGES[1] / 2)
cured_generic = make_trial(GENERIC, 0.0, *orbital_cusps)[0]
cured_nodal = make_trial(NODAL, 0.0, *orbital_cusps)[0]
generic_c = singular_coefficient(cured_generic, CHARGES)
nodal_c = singular_coefficient(cured_nodal, CHARGES)
jump = direction_jump(cured_generic, CHARGES)
expected = 2 * pair_gradient(GENERIC) * (2 * CHARGES[0] - CHARGES[1])
assert max(abs(generic_c), abs(nodal_c)) < 1e-3
assert abs(jump - expected) < 2e-3
print("Orbital cusps s,p = %.1f, %.1f bohr^-1; Jastrow a=0"
      % orbital_cusps)
print("Orbital cure: |C| generic=%.4f, node=%.4f hartree*bohr"
      % (abs(generic_c), abs(nodal_c)))
print("Orbital cure: jump=%.4f, predicted=%.4f hartree" % (jump, expected))

# With no residual singularity, smooth orbitals need no nuclear cusp.
nonsingular = (0.0, 0.0, 0.0)
smooth_generic = make_trial(GENERIC, 0.0)[0]
smooth_nodal = make_trial(NODAL, 0.0)[0]
generic_c = singular_coefficient(smooth_generic, nonsingular)
nodal_c = singular_coefficient(smooth_nodal, nonsingular)
jump = direction_jump(smooth_generic, nonsingular)
assert max(abs(generic_c), abs(nodal_c)) < 1e-3
assert abs(jump) < 1e-2
print("All Z_l=0, a=0: |C| generic=%.4f, node=%.4f hartree*bohr"
      % (abs(generic_c), abs(nodal_c)))
print("All Z_l=0, a=0: |jump|=%.3f hartree" % abs(jump))
print("PASS")
```

It prints:

```
Model: tail charge = 4.0 e, gamma = 2.0 bohr^-1
Residual charges s,p,d = 1.0, 3.0, 6.0 e
Radial basis functions per channel = 40
Uncoupled channels: lowest energy and reduced radial slope
l=0, Z_l=1.0 e: E=-3.384960 hartree, slope=-1.000000 bohr^-1
l=1, Z_l=3.0 e: E=-1.827684 hartree, slope=-1.500000 bohr^-1
l=2, Z_l=6.0 e: E=-0.924865 hartree, slope=-2.000000 bohr^-1
l=1, Z_l=0.0 e: E=-1.513216 hartree, slope=-0.000000 bohr^-1
l=1, Z_l=1.0 e: E=-1.594101 hartree, slope=-0.500000 bohr^-1
l=1, Z_l=2.0 e: E=-1.696202 hartree, slope=-1.000000 bohr^-1
Coupling F*z*exp(-mu*r): F=1.0 hartree/bohr, mu=1.0 bohr^-1
Coupled lowest energy = -3.403566 hartree
Coupled l=0: population=0.989096, slope=-1.00000 bohr^-1
Coupled l=1: population=0.010873, slope=-1.50000 bohr^-1
Coupled l=2: population=0.000032, slope=-2.00000 bohr^-1
Triplet: second electron generic = (0.6, 0.0, 0.5) bohr
Triplet: second electron at node = (0.8, 0.0, 0.0) bohr
Smallest probe radius = 0.0005 bohr
Coefficient C in local energy C/r + finite
a=1.0 bohr^-1: generic C=-0.0000, nodal C=-1.0000 hartree*bohr
a=1.5 bohr^-1: generic C=0.5000, nodal C=-0.0000 hartree*bohr
Node, a=1.0 bohr^-1, r=0.010 bohr: local energy=-102.457 hartree
Node, a=1.0 bohr^-1, r=0.001 bohr: local energy=-1002.550 hartree
Directional jump (+z minus -z) with a=1.0 bohr^-1
z_2=0.5 bohr: measured=4.1009, predicted=4.1009 hartree
z_2=0.1 bohr: measured=20.0308, predicted=20.0318 hartree
Compatible residual charges s,p,d = 1.0, 2.0, 3.0 e
Compatible, a=1.0 bohr^-1: |C| generic=0.0000, node=0.0000 hartree*bohr
Compatible: |jump|=0.000 hartree
Orbital cusps s,p = 1.0, 1.5 bohr^-1; Jastrow a=0
Orbital cure: |C| generic=0.0000, node=0.0000 hartree*bohr
Orbital cure: jump=0.1009, predicted=0.1009 hartree
All Z_l=0, a=0: |C| generic=0.0000, node=0.0000 hartree*bohr
All Z_l=0, a=0: |jump|=0.000 hartree
PASS
```
